Dear colleague,

The shift and the broadening of the plasmon at small wave number q measure the real and imaginary parts of one complex number, the long-wavelength exchange-correlation kernel f_L at the plasma frequency ω_p. In the uniform electron gas, outside the pair continuum, the centre Ω of the line and its full width at half maximum Γ obey

   Ω² = ω_p² + [(3/5) v_F² + (n/m) Re f_L(ω_p)] q² + O(q⁴),   (1)

   Γ = n q² |Im f_L(ω_p)|/(m ω_p) + O(q⁴).   (2)

Here n is the electron density, m the electron mass and v_F the Fermi velocity. I derive these formulas for you twice: first from the density response, as the position and width of a peak in a spectrum, and then from the mechanics of the gas, as the frequency and energy decay rate of a free oscillation. After that I set out what each route assumes and put in numbers for a model of sodium.

Setting and conventions

The electrons, of charge −e, move on a rigid, uniform positive background. Their ground state is taken to be uniform, isotropic and spin-unpolarised, and the temperature is zero. With a₀ the Bohr radius, the density parameter r_s is defined by 1/n = (4π/3)(r_s a₀)³, and

   k_F = (3π²n)^(1/3),   v_F = ħk_F/m,   E_F = m v_F²/2,   ω_p² = n e²/(ε₀m).

The Coulomb interaction has the Fourier transform V(q) = e²/(ε₀q²), so that n q² V/m = ω_p². I use SI units; for Hartree atomic units put ħ = m = 1 and e²/ε₀ = 4π. Both Ω and Γ are angular frequencies, so on your energy axis the line lies at ħΩ and has the width ħΓ.

All perturbations are treated to first order and vary as exp(iqx − iωt), with ω > 0. The symbol φ denotes a potential energy of one electron. An external φ_ext induces the density change δn = χ φ_ext, which defines the retarded response function χ(q,ω).

The Kohn–Sham gas is a gas of non-interacting electrons that reproduces this δn when it is driven by φ_ext + φ_H + φ_xc. The Hartree and exchange-correlation terms are

   φ_H = V(q) δn,   φ_xc = f(q,ω) δn,   (3)

and the second relation defines the kernel f. I assume that f is a smooth function of q² and ω near q = 0, ω = ω_p. Then

   f(q,ω) = f_L(ω) + O(q²),   (4)

where f_L, with L for longitudinal, is the limit q → 0 taken at fixed frequency. I also take Im f_L(ω_p) to be different from zero, so that there is a width of order q² to discuss.

Lifting one Kohn–Sham electron with velocity component v_x by the momentum ħq costs the energy ħ(q v_x + ω_r), where ω_r = ħq²/(2m) is the recoil frequency. The continuum of single electron-hole pairs therefore ends at

   ω₊ = q v_F + ω_r.

"Outside the pair continuum" means ω > ω₊. Since ω₊ vanishes with q, frequencies near ω_p meet this condition at small enough q.

First route: the peak of the loss function

Let χ₀ be the response function of the non-interacting gas. By construction δn = χ₀(φ_ext + φ_H + φ_xc). Inserting (3) and dividing by χ₀ δn gives the Dyson equation

   1/χ = 1/χ₀ − V − f.   (5)

The spectrum I calculate is the loss function L = −Im(1/ε). The inverse dielectric function is the ratio of φ_ext + φ_H to φ_ext, so 1/ε = 1 + Vχ and L = −V Im χ.

First-order perturbation theory gives χ₀ as the Lindhard sum

   χ₀ = 2 ∫ d³k/(2π)³ (θ_k − θ_(k+q))/(ħω + E_k − E_(k+q) + i0),

with E_k = ħ²k²/(2m), the occupation θ_k equal to 1 inside the Fermi sphere and 0 outside, and the factor 2 for spin. In the term with θ_(k+q), shift the integration variable by −q. Both terms then run over the Fermi sphere. Writing ⟨…⟩ for the average over that sphere, we have

   χ₀ = (n/ħ) ⟨1/(ω − q v_x − ω_r) − 1/(ω − q v_x + ω_r)⟩.

For ω > ω₊ neither denominator vanishes, so the i0 has been dropped and χ₀ is real. On a common denominator the numerator is 2ω_r = ħq²/m, and

   χ₀ = (n q²/m) ⟨1/[(ω − q v_x)² − ω_r²]⟩.   (6)

Now expand in q at fixed ω. The recoil term ω_r² is of order q⁴, so the quantity being averaged is

   (1/ω²) [1 + 2q v_x/ω + 3q² v_x²/ω² + 4q³ v_x³/ω³ + O(q⁴)].

Slicing the sphere perpendicular to x shows that μ = v_x/v_F has the distribution (3/4)(1 − μ²) between −1 and 1. The odd powers average to zero, and ⟨v_x²⟩ = v_F²/5. Hence

   χ₀ = [n q²/(m ω²)] [1 + (3/5) q² v_F²/ω² + O(q⁴)],

and its reciprocal is

   1/χ₀ = [m/(n q²)] [ω² − (3/5) v_F² q² + O(q⁴)].   (7)

Put (4) and (7) into (5) and use n q² V/m = ω_p². The result is Vχ = ω_p²/D, with

   D = ω² − ω_p² − (3/5) v_F² q² − (n/m) q² f_L(ω) + O(q⁴).   (8)

This fixes the sign of Im f_L. A system in its ground state can absorb energy from a periodic drive but has none to give, so L ≥ 0 for ω > 0. Since L = ω_p² Im D/|D|², we need Im D ≥ 0, and therefore Im f_L ≤ 0.

At q = 0 the denominator D vanishes at ω = ω_p. At small q the resonance lies where ω − ω_p is of order q². In that interval f_L(ω) differs from f_L(ω_p) by a term of order q², and because f_L already carries a factor q² in (8), replacing it by f_L(ω_p) changes D at order q⁴. Define Ω and Γ by

   Ω² = ω_p² + (3/5) v_F² q² + (n/m) q² Re f_L(ω_p),

   ω_p Γ = −(n/m) q² Im f_L(ω_p).

Then D = ω² − Ω² + iω_pΓ + O(q⁴). In the same interval ω² − Ω² = 2ω_p(ω − Ω) + O(q⁴), so that

   D = 2ω_p (ω − Ω + iΓ/2) + O(q⁴).

The loss function near the resonance is, with relative corrections of order q²,

   L = (ω_p Γ/4)/[(ω − Ω)² + Γ²/4].   (9)

This Lorentzian peaks at ω = Ω and falls to half its height at ω = Ω ± Γ/2. The quantities just defined are thus the centre and the full width of the line, which proves (1) and (2).

The area under (9) is πω_p/2, whatever the value of Γ. Multiplied by ω_p, it equals the value πω_p²/2 that the f-sum rule prescribes for the integral of ωL over positive frequencies. As q → 0 the plasmon line therefore carries the whole sum, and the kernel sets its position and width without changing its leading weight.

Second route: stress, strain and energy balance

Here I start afresh from the conservation laws of the interacting gas. Describe a longitudinal motion by the displacement u(x,t), so that the particle current is n ∂u/∂t, and call s = ∂u/∂x the strain. Conservation of particle number gives

   δn = −n s.

The charge density is then e n ∂u/∂x, and by Gauss's law the electric field of the wave is e n u/ε₀. The mean field thus pulls each electron back with the force −n e² u/ε₀ = −m ω_p² u.

The remaining transfer of momentum has two sources: the motion of the electrons relative to the local flow, and the Coulomb forces beyond the mean field. Both conserve the total momentum, and I write their combined force per volume as −∂P/∂x, where P is the change in the xx component of the pressure tensor. The momentum balance reads

   n m ∂²u/∂t² = −n m ω_p² u − ∂P/∂x − n ∂φ_ext/∂x.   (10)

A rigid displacement of the whole gas changes neither the relative positions of the electrons nor their velocities relative to the flow, so it produces no P. I assume that at long wavelength P is proportional to the local strain, with a memory in time:

   P = −M(ω) s,   (11)

up to relative corrections of order q². The complex longitudinal modulus M is taken to be finite and smooth near ω_p. Its real part gives a stress in phase with the strain, and its imaginary part a stress in phase with the rate of strain.

Switch off φ_ext and consider the running wave u = Re[A(t) exp(iqx − iΩt)]. The stress term in (10) is of order q², so I take the amplitude A to be real and to change at a relative rate of order q². The parts of (10) in phase with u then give

   n m Ω² = n m ω_p² + q² Re M(ω_p) + O(q⁴).   (12)

The second derivative of A, the effect of the changing A on the stress, and the difference between M(Ω) and M(ω_p) each enter this balance at order q⁴.

To find the damping, multiply (10) by ∂u/∂t and average over one wavelength, an operation I write as ⟨…⟩ₓ. One integration by parts in the stress term gives

   dW/dt = ⟨P ∂s/∂t⟩ₓ,   W = (n m/2) ⟨(∂u/∂t)² + ω_p² u²⟩ₓ.   (13)

The two parts of W are the kinetic energy of the flow and the electrostatic energy, both per volume. To leading order each equals n m ω_p² A²/4, so

   W = n m ω_p² A²/2.

With the phase ψ = qx − Ωt, the stress (11) and the rate of strain are, to leading order,

   P = qA (Re M sin ψ + Im M cos ψ),   ∂s/∂t = qΩA cos ψ.

The term with Re M averages to zero in their product, and the other term leaves

   ⟨P ∂s/∂t⟩ₓ = q² Ω A² Im M/2.

The wave cannot draw energy from the ground state, so Im M ≤ 0. Dividing by W and putting Ω = ω_p at this order, we obtain dW/dt = −ΓW with

   Γ = q² |Im M(ω_p)|/(n m ω_p) + O(q⁴).   (14)

The energy decays as exp(−Γt) and the amplitude as exp(−Γt/2). An oscillation started at t = 0 has a Fourier transform whose squared modulus is proportional to 1/[(ω − Ω)² + Γ²/4]. The energy decay rate is therefore also the full width at half maximum of its spectrum.

It remains to express M through the kernel. The Kohn–Sham gas has the same δn as the interacting gas, hence the same u and the same mean field. It obeys (10) with its own stress P_s = −M₀ s in place of P and with the additional force per volume −n ∂φ_xc/∂x. Subtracting the two momentum balances gives, for a wave with q ≠ 0,

   P − P_s = n φ_xc.

On the left stands −(M − M₀)s. On the right, by (3), (4) and δn = −n s, stands −n² f_L s. Thus

   M(ω) = M₀ + n² f_L(ω).   (15)

The modulus M₀ belongs to free fermions. Because the stress law is local, I can find it from a uniform stretch along x by a factor λ(t) = 1 + s, starting from rest at λ = 1. With primes for time derivatives, the flow velocity is (λ′/λ)x, and the force per electron that sustains this flow is m(λ″/λ)x. For a force linear in x the Wigner distribution is carried along classical trajectories, so Newton's law suffices.

Write the position of an electron as x = λξ. Newton's law becomes λξ″ + 2λ′ξ′ = 0, which says that λ²ξ′ is constant. The velocity of the electron relative to the local flow is w = λξ′, and it therefore varies as 1/λ. The transverse velocities stay as they were, so the Fermi sphere is deformed into a spheroid.

The density also varies as 1/λ. The xx component of the pressure, which is the density times m times the mean of w², is consequently P₀/λ³. Here P₀ = (2/5) n E_F = n m v_F²/5 is the pressure of the undisturbed Fermi gas. To first order in s the change is P_s = −3P₀s, whatever the time dependence of the stretch, and

   M₀ = 3P₀ = (3/5) n m v_F².   (16)

This modulus is real and independent of frequency. Equations (15) and (16) give Re M = (3/5) n m v_F² + n² Re f_L and Im M = n² Im f_L. Substitution in (12) yields (1), and substitution in (14) yields (2).

What each route assumes

Both routes take a uniform gas on a rigid background, at zero temperature and in linear response. Both assume that a Kohn–Sham gas reproduces its density, and both define the kernel by (3). Neither calculates f_L, which enters (1) and (2) as an input. Both are expansions in q at fixed frequency, with the premises ω₊ ≪ ω_p and n q²|f_L|/m ≪ ω_p². Both evaluate the kernel at ω_p, on the premise that the shift Ω − ω_p and the width Γ are small against the frequency interval over which f_L varies.

The first route rests on the Dyson equation, on the Lindhard function and on the smoothness of the kernel expressed in (4). It uses the condition ω > ω₊ to make χ₀ real, so that the whole width comes from Im f. It works at real frequencies throughout and makes no assumption about stresses or about the time dependence of a free oscillation. The Lorentzian shape and the weight of the line are among its results.

The second route rests on the conservation of particle number and momentum and on the local stress law (11), for the interacting gas and for the Kohn–Sham gas alike. It assumes a single weakly damped wave with a slowly changing amplitude, and it identifies the line with the spectrum of that wave. It uses neither the Lindhard sum nor the Dyson equation. Its equations (12) and (14) contain no reference to density functional theory, which enters at (15).

In that route the condition q v_F ≪ ω_p says that an electron crosses a small fraction of a wavelength in one period, which is the premise for treating the strain as uniform. The Kohn–Sham electrons do not collide, so their Fermi surface keeps its deformation. Had I forced it to stay spherical, the pressure would have varied as λ^(−5/3), and v_F²/3 would stand in (1) in place of (3/5)v_F². Any relaxation of the stress in the interacting gas is contained in the frequency dependence of f_L.

The central premises of the two routes are equivalent. Solving (10) and (11) with φ_ext switched on, and using δn = −iqnu, gives

   1/χ = m(ω² − ω_p²)/(n q²) − M/n².

Comparison with (5) and (7) shows that M has a finite limit as q → 0 if and only if f has one, and it reproduces (15) and (16).

Numbers for a model of sodium

Take the uniform gas with r_s = 3.93, the value given for sodium. Then k_F = 0.923 Å⁻¹, E_F = 3.24 eV and ħω_p = 6.05 eV. I measure the kernel in units of V(k_F) = 212 eV Å³ and write g = f_L/V(k_F). Taking the square root of (1), the results become, to order q²,

   Ω = ω_p + α ħq²/m,   α = 3E_F/(5ħω_p) + [ħω_p/(4E_F)] Re g(ω_p),

   Γ = ω_p |Im g(ω_p)| (q/k_F)².

At this density the dispersion rises with q provided that Re g(ω_p) exceeds −0.690. For the kernel I assume a model with one relaxation time τ,

   g(ω) = g_∞ + (g₀ − g_∞)/(1 − iωτ),

with the assumed parameters g₀ = −0.3, g_∞ = −0.1 and ω_pτ = 0.5. Its pole lies in the lower half plane, as causality requires, and g₀ < g_∞ makes Im g negative at positive frequency. Every number below that depends on these parameters belongs to the model and is no statement about the metal.

At the plasma frequency the model has Re g = −0.260 and Im g = −0.0800. With the kernel set to zero, which is the random-phase approximation, α = 0.322. With the kernel frozen at g₀, α = 0.182. Both of these kernels are real, so by (2) they give no width. The dynamic kernel gives α = 0.201, between the two, and a width ħΓ = 0.484 eV × (q/k_F)².

To test the expansion, I also calculate the line without it. Carrying out the average in (6) for ω > ω₊ gives

   χ₀ = [3n k_F/(m v_F² q)] [Ψ(ν₋) − Ψ(ν₊)],

   Ψ(ν) = ν/2 + [(1 − ν²)/4] ln[(ν + 1)/(ν − 1)],   ν± = ω/(q v_F) ± q/(2k_F).

I insert this in (5), with the model kernel taken to be independent of q, and locate the maximum of L and its two half-height points numerically. In each row the value from (1) or (2) is followed by the value from the unexpanded loss function.

   q/k_F     ħΩ from (1)     peak of L     ħΓ from (2)     width of L
   0.1       6.063 eV        6.063 eV      4.84 meV        4.84 meV
   0.2       6.101 eV        6.103 eV      19.4 meV        19.3 meV
   0.4       6.254 eV        6.287 eV      77.4 meV        76.3 meV

At the largest of these wave numbers the continuum ends at ħω₊ = 3.11 eV, so all three lines lie outside it. From the first row to the second q doubles, and the difference between the squared peak frequency and (1) grows by a factor of 16.4, close to the factor 16 of a remainder of order q⁴.

For a system that meets the premises above, you can also read (1) and (2) backwards. Plot the squared peak frequency and the intrinsic full width against q², and take the slopes at q → 0. They determine the kernel at the plasma frequency with no model for its frequency dependence:

   Re f_L(ω_p) = (m/n) [dΩ²/d(q²) − (3/5) v_F²],

   Im f_L(ω_p) = −(m ω_p/n) dΓ/d(q²).

With best regards